\section*{Acoustic-Phonon Mobility from a Band Edge Shifted by Dilation}

\section*{The model}

A few carriers occupy one spherical, nondegenerate band with its minimum at the zone centre, $E=k^2/(2m)$. Lattice vibrations strain the crystal, the strain moves the band edge, and the moving edge scatters the carriers. The problem is to find the mobility this mechanism allows.

Hartree atomic units are used ($\hbar=e=m_e=1$), and $T$ stands for the thermal energy $k_BT$. The lattice is an elastically isotropic continuum of density $\rho$ and volume $V$. Impurities, optical phonons, other valleys, piezoelectric fields and screening are left out.

\section*{(a) Strain as a potential}

\textbf{Question.} A chain of $N$ sites has hopping $-t(1-\beta\Delta_j)$ on the bond from $j$ to $j+1$, where $\Delta_j$ is the strain of that bond. Find the shift of the band edge under uniform strain, and the matrix element between Bloch states under a slow strain wave. What does this suggest for a three-dimensional crystal?

\textbf{Solution.} With uniform strain $\Delta$ the band is $-2t(1-\beta\Delta)\cos k$, with $k$ in units of the inverse site spacing. Its minimum is $-2t+2t\beta\Delta$, so the edge shifts by
\begin{equation}
\delta E_c=\Xi\Delta,\qquad \Xi=2t\beta .
\end{equation}
Now let $\Delta_j=\Delta_0\cos[Q(j+\tfrac12)]$. The change of the Hamiltonian is $+t\beta\Delta_j$ on each bond. Between plane waves $k$ and $k'=k+Q$ it gives
\begin{align}
\langle k'|\delta H|k\rangle
&=\frac{t\beta}{N}\sum_j\Delta_j\left[e^{-ik'j+ik(j+1)}+e^{-ik'(j+1)+ikj}\right]\nonumber\\
&=2t\beta\cos\!\left(\frac{k+k'}2\right)\frac1N\sum_j\Delta_j e^{-iQ(j+1/2)}\nonumber\\
&=\Xi\,\frac{\Delta_0}{2}\cos\!\left(\frac{k+k'}2\right).
\end{align}
The second line follows by taking the common phase $e^{-iQ(j+1/2)}$ out of the bracket. In the third, one half of the cosine wave cancels this phase and the other half sums to zero, for a wave that fits the periodic chain and has $Q$ different from $0$ and $\pi$. A potential $\Xi\Delta(x)$ would give $\Xi\Delta_0/2$. The remaining cosine tends to one when both wavelengths are long compared with the site spacing. In the numerical check it is $0.998$.

In three dimensions, a shift linear in the strain tensor $e_{ij}$ has the form $\sum_{ij}A_{ij}e_{ij}$. For a nondegenerate edge at the centre of a cubic zone, the matrix $A$ must be unchanged by the cubic symmetry operations, so $A_{ij}=\Xi\delta_{ij}$. What remains is the trace of the strain, the dilation $\Delta=\nabla\cdot\mathbf u$ of the displacement field $\mathbf u$. The model interaction is therefore
\begin{equation}
H'=\Xi\,\nabla\cdot\mathbf u(\mathbf r).
\end{equation}
It applies to carriers near the edge and to strain that varies slowly on the lattice scale.

\section*{(b) Which phonons couple, and how strongly}

\textbf{Question.} Quantize $\mathbf u$ and find the squared matrix elements for absorption and emission of a phonon.

\textbf{Solution.} Write $\mathbf u=\sum_{\mathbf q}\mathbf u_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$, with $\mathbf u_{-\mathbf q}=\mathbf u_{\mathbf q}^*$ because $\mathbf u$ is real. Then
\begin{equation}
\Delta_{\mathbf q}=i\mathbf q\cdot\mathbf u_{\mathbf q},
\end{equation}
and transverse waves, with $\mathbf q\cdot\mathbf u_{\mathbf q}=0$, do not couple.

The elastic energy density is $\frac\lambda2(\sum_i e_{ii})^2+G\sum_{ij}e_{ij}^2$, with Lam\'e constant $\lambda$ and shear modulus $G$. A Fourier component has $e_{ij}=\frac i2(q_iu_j+q_ju_i)$, hence
\begin{equation}
\sum_{ij}|e_{ij}|^2=\tfrac12\left(q^2|\mathbf u_{\mathbf q}|^2+|\mathbf q\cdot\mathbf u_{\mathbf q}|^2\right).
\end{equation}
For a longitudinal wave this equals $q^2|u_{\mathbf q}|^2$. The elastic energy of the longitudinal waves is then
\begin{equation}
\frac V2\sum_{\mathbf q}C_l\,q^2|u_{\mathbf q}|^2,\qquad C_l=\lambda+2G,
\end{equation}
and their kinetic energy is $\frac V2\sum_{\mathbf q}\rho|\dot u_{\mathbf q}|^2$. Together these give $\omega=cq$ with $c^2=C_l/\rho$. In a real cubic crystal the waves along a general direction are neither purely longitudinal nor purely transverse, so all three branches carry some dilation. In the warm-phonon strength \eqref{eq:sum} below, the factor $1/C_l$ is then replaced by the direction-dependent $\hat{\mathbf q}\cdot\Gamma^{-1}\hat{\mathbf q}$, with $\Gamma_{ik}=\sum_{jl}C_{ijkl}\hat q_j\hat q_l$ built from the stiffness tensor $C_{ijkl}$. The scattering strength then depends on the direction of $\mathbf q$, and the rate must be averaged over final directions. Using a single constant $C_l$ in the rate and the mobility is an approximation there, good when the elastic anisotropy is weak.

The components $\mathbf q$ and $-\mathbf q$ are not independent, so they are quantized as a pair. Put $\mathbf u_{\mathbf q}=i\hat{\mathbf q}(X+iY)/\sqrt2$ with $X,Y$ real. The energy of the pair is
\begin{equation}
\tfrac12\rho V(\dot X^2+\dot Y^2)+\tfrac12\rho V\omega^2(X^2+Y^2),
\end{equation}
which describes two oscillators of mass $\rho V$. Their coordinates are $X=(b_1+b_1^\dagger)/\sqrt{2\rho V\omega}$ and $Y=(b_2+b_2^\dagger)/\sqrt{2\rho V\omega}$. With $a_{\pm\mathbf q}=(b_1\pm ib_2)/\sqrt2$, which are independent boson operators,
\begin{equation}
\mathbf u_{\mathbf q}=\frac{i\hat{\mathbf q}}{\sqrt{2\rho V\omega}}\left(a_{\mathbf q}+a^\dagger_{-\mathbf q}\right),\qquad
\Delta_{\mathbf q}=-\frac{q}{\sqrt{2\rho V\omega}}\left(a_{\mathbf q}+a^\dagger_{-\mathbf q}\right).
\end{equation}
The term $\Xi\Delta_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$ takes a carrier from $\mathbf k$ to $\mathbf k+\mathbf q$, either by absorbing a phonon $\mathbf q$ or by emitting a phonon $-\mathbf q$. The oscillator factors are $\sqrt{n_q}$ and $\sqrt{n_q+1}$. Averaged over the thermal occupation $n_q=1/(e^{cq/T}-1)$,
\begin{equation}
|M_\pm|^2=\frac{\Xi^2q}{2\rho cV}\times
\begin{cases}n_q&\text{absorption }(+)\\ n_q+1&\text{emission }(-)\end{cases}
\label{eq:M}
\end{equation}
where $q^2/\omega=q/c$ was used. The sign of $\Xi$ has no effect on the rate.

\section*{(c) Warm phonons}

\textbf{Question.} Add the two strengths for $cq\ll T$, and interpret the sum classically.

\textbf{Solution.} Let $x=cq/T$. Then
\begin{equation}
2n_q+1=\coth\frac x2=\frac2x\left(1+\frac{x^2}{12}+\dots\right).
\end{equation}
At leading order the sum is
\begin{equation}
|M_+|^2+|M_-|^2=\frac{\Xi^2q}{2\rho cV}\,\frac{2T}{cq}=\frac{\Xi^2T}{C_lV}.
\label{eq:sum}
\end{equation}
The factor $q$ from the strain of a wave cancels the factor $1/q$ from the number of phonons.

Classically, the pair $\pm\mathbf q$ stores the elastic energy $VC_l|\Delta_{\mathbf q}|^2$ in two real coordinates. Each coordinate carries $T/2$ on average, so
\begin{equation}
\langle|\Delta_{\mathbf q}|^2\rangle=\frac{T}{C_lV}.
\end{equation}
Multiplication by $\Xi^2$ reproduces \eqref{eq:sum}. The carrier thus sees a thermal landscape of band-edge fluctuations, weaker in a stiffer crystal and equally strong at all wavelengths for which the approximation holds.

\section*{(d) The scattering rate}

\textbf{Question.} Find the rate $1/\tau(E)$ when the phonon energy can be neglected in energy conservation. When is that justified?

\textbf{Solution.} If both processes leave the energy unchanged, they lead to the same final states and their strengths add. The golden rule gives
\begin{equation}
\frac1\tau=2\pi\,\frac{\Xi^2T}{C_lV}\sum_{\mathbf k'}\delta(E'-E)=2\pi\,\frac{\Xi^2T}{C_l}\,g(E).
\end{equation}
Here $g$ is the density of states per volume for one spin, because the interaction does not flip the spin. From $V^{-1}\sum_{\mathbf k'}\to\int 4\pi k'^2dk'/(2\pi)^3$ and $dE'=k'dk'/m$,
\begin{equation}
g(E)=\frac{mk}{2\pi^2}=\frac{m^{3/2}\sqrt{2E}}{2\pi^2}.
\end{equation}
Therefore
\begin{equation}
\boxed{\frac1{\tau(E)}=\frac{\sqrt2\,\Xi^2m^{3/2}\,T\sqrt E}{\pi C_l}}
\label{eq:rate}
\end{equation}

In an elastic collision $q$ is at most $2k$, reached in backscattering, so the largest phonon energy is about $2kc$. It must be small against $E$, for elasticity, and against $T$, for \eqref{eq:sum}. A carrier with $E=T$ has $k=\sqrt{2mT}$, and both conditions become
\begin{equation}
\frac{2kc}{T}=2\sqrt2\,\sqrt{\eta}\ll1,\qquad \eta=\frac{mc^2}{T}.
\end{equation}
Since $2kc=E$ at $E=8mc^2$, carriers with $E\lesssim 8mc^2$ violate the first condition at any temperature, but for $\eta\ll1$ they are a small part of the population. The golden rule with plane-wave states also needs weak scattering: the mean free path must be long compared with $1/k$.

\section*{(e) Loss of momentum}

\textbf{Question.} Is the rate \eqref{eq:rate} also the rate at which a current decays? Find the mean free path.

\textbf{Solution.} A weak force along $z$ adds to the equilibrium distribution $f_0$ a part $f_1$ proportional to $\cos\theta$, where $\theta$ is the angle between $\mathbf k$ and $z$. Let $W$ be the elastic transition rate, which is the same in both directions. Collisions change $f_1$ at the rate
\begin{equation}
\sum_{\mathbf k'}W(\mathbf k,\mathbf k')\left[f_1(\mathbf k')-f_1(\mathbf k)\right]=-\frac{f_1(\mathbf k)}{\tau(E)}.
\end{equation}
Since \eqref{eq:sum} does not depend on $q$, all directions of $\mathbf k'$ on the energy shell are equally likely. The first term is then an average of $\cos\theta'$ over the sphere and vanishes. One collision on average erases the memory of direction, and the two rates agree.

With speed $v=\sqrt{2E/m}$ the mean free path is
\begin{equation}
\ell=v\tau=\sqrt{\frac{2E}{m}}\;\frac{\pi C_l}{\sqrt2\,\Xi^2m^{3/2}T\sqrt E}=\frac{\pi C_l}{\Xi^2m^2T}.
\end{equation}
It does not depend on the energy: a faster carrier has more states to scatter into, in proportion to its speed.

\section*{(f) The mobility}

\textbf{Question.} Find the drift velocity per unit field for Maxwell--Boltzmann carriers, and trace the powers of $m$ and $T$.

\textbf{Solution.} A field of strength $F$ exerts a force of magnitude $F$ on a unit charge. Let $z$ point along the force. In the steady state, to first order in $F$,
\begin{equation}
F\frac{\partial f_0}{\partial k_z}=-\frac{f_1}\tau .
\end{equation}
For $f_0\propto e^{-E/T}$ the derivative is $-v_zf_0/T$, so $f_1=F\tau v_zf_0/T$. Let $\langle\cdot\rangle$ denote the average over $f_0$. The mobility is
\begin{equation}
\mu=\frac{1}{F}\,\frac{\sum_{\mathbf k}v_zf_1}{\sum_{\mathbf k}f_0}=\frac{\langle v_z^2\tau\rangle}{T}
=\frac{\langle v^2\tau\rangle}{3T}=\frac{2\langle E\tau\rangle}{3mT}=\frac{\langle E\tau\rangle}{m\langle E\rangle},
\end{equation}
where isotropy gives $v_z^2\to v^2/3$, and $v^2=2E/m$ and $\langle E\rangle=3T/2$ were used.

Write $\tau=BE^{-1/2}$ with $B=\pi C_l/(\sqrt2\,\Xi^2m^{3/2}T)$. The average contains the density of states, proportional to $\sqrt E$, so
\begin{equation}
\frac{\langle E\tau\rangle}{\langle E\rangle}
=B\,\frac{\int_0^\infty E\,e^{-E/T}dE}{\int_0^\infty E^{3/2}e^{-E/T}dE}
=B\,\frac{T^2\,\Gamma(2)}{T^{5/2}\,\Gamma(5/2)}=\frac{4}{3\sqrt\pi}\,\frac{B}{\sqrt T},
\end{equation}
since $\Gamma(2)=1$ and $\Gamma(5/2)=3\sqrt\pi/4$. The constants combine as
\begin{equation}
\frac4{3\sqrt\pi}\,\frac{\pi}{\sqrt2}=\frac{4\sqrt\pi}{3\sqrt2}=\frac{2\sqrt{2\pi}}3 .
\end{equation}
Division by $m$ gives
\begin{equation}
\boxed{\mu=\frac{2\sqrt{2\pi}}{3}\,\frac{C_l}{\Xi^2m^{5/2}T^{3/2}}}
\label{eq:mu}
\end{equation}
In SI units this reads $\mu=2\sqrt{2\pi}\,e\hbar^4C_l/[3\,\Xi^2m^{5/2}(k_BT)^{3/2}]$.

Of the power $m^{-5/2}$, the density of states supplies $m^{-3/2}$ and the response to the force supplies $m^{-1}$. Of the power $T^{-3/2}$, the strength of the thermal strain supplies $T^{-1}$, and the factor $\sqrt E$ in the rate, taken at thermal energies, supplies $T^{-1/2}$.

The last power depends on the statistics. For strongly degenerate carriers, $f_0/T$ in $f_1$ is replaced by $-\partial f_0/\partial E$, which is concentrated at the Fermi energy $E_F$. The mobility is then $\tau(E_F)/m$ and varies as $T^{-1}$ at fixed $E_F$, provided the phonons are still warm, $2k_Fc\ll T$ with $k_F$ the Fermi wave number. The power $-3/2$ also presumes that $C_l$, $\Xi$ and $m$ do not change with temperature. If they do, the logarithmic derivative of \eqref{eq:mu} is
\begin{equation}
\frac{d\ln\mu}{d\ln T}=-\frac32+\frac{d\ln C_l}{d\ln T}-2\,\frac{d\ln|\Xi|}{d\ln T}-\frac52\,\frac{d\ln m}{d\ln T}.
\end{equation}

\section*{(g) A worked example}

\textbf{Question.} Evaluate the results at 300~K for a model semiconductor with $m=0.3$, $\Xi=0.3$ hartree, $C_l=0.005$ hartree/bohr$^3$ and $\rho=800$ electron masses per bohr$^3$. Are the conditions met?

\textbf{Solution.} The thermal energy is $T=9.500\times10^{-4}$ hartree. For a carrier with $E=T$, equation \eqref{eq:rate} gives
\begin{equation}
\frac1\tau=\frac{\sqrt2\,(0.3)^2(0.3)^{3/2}(9.500\times10^{-4})^{3/2}}{\pi(0.005)}=3.90\times10^{-5},
\end{equation}
or $\tau=2.56\times10^4$. The mean free path is
\begin{equation}
\ell=\frac{\pi(0.005)}{(0.3)^2(0.3)^2(9.500\times10^{-4})}=2.04\times10^3\ \text{bohr},
\end{equation}
which is 108~nm. The mobility is
\begin{equation}
\mu=\frac{2\sqrt{2\pi}}3\,\frac{0.005}{(0.3)^2(0.3)^{5/2}(9.500\times10^{-4})^{3/2}}=6.43\times10^4,
\end{equation}
which is $2.74\times10^3$ cm$^2$/(V\,s). The energy-weighted mean relaxation time $\langle E\tau\rangle/\langle E\rangle=\mu m=1.93\times10^4$, or 0.467~ps, is shorter than $\tau$ at $E=T$ by the factor $4/(3\sqrt\pi)\approx0.75$.

The sound speed is $c=\sqrt{0.005/800}=0.0025$, so $\eta=0.3\,(0.0025)^2/(9.500\times10^{-4})=0.00197$. With $k=0.0239$ bohr$^{-1}$, the largest phonon energy is $2kc=0.126\,T$, and $k\ell=49$. The phonons are warm, the collisions nearly elastic and the scattering weak.

\section*{(h) How good is the elastic approximation?}

\textbf{Question.} Set up the transport equation with the phonon energies retained. Which parameter controls the error of \eqref{eq:mu}, and how large is the error?

\textbf{Solution.} Now $W(\mathbf k\to\mathbf k')$ contains \eqref{eq:M} with energy conservation $E'=E\pm cq$. The two directions of a transition are no longer equally fast, but detailed balance holds: $W(\mathbf k'\to\mathbf k)f_0(\mathbf k')=W(\mathbf k\to\mathbf k')f_0(\mathbf k)$. Write $f_1=Ff_0(k)\,\phi(k)\cos\theta$. Balancing the force against the net loss by collisions and dividing by $Ff_0\cos\theta$ gives
\begin{equation}
\frac vT=\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')\left[\phi(k)-\cos\alpha\;\phi(k')\right],
\label{eq:full}
\end{equation}
where $\alpha$ is the angle between $\mathbf k$ and $\mathbf k'$. The factor $\cos\alpha$ appears because averaging $\cos\theta'$ over rotations of $\mathbf k'$ about $\mathbf k$ gives $\cos\alpha\cos\theta$. The mobility is $\mu=\langle v\phi\rangle/3$.

Measure wave numbers in units of $\sqrt{mT}$, so that $k=\sqrt{mT}\,\tilde k$ and $q=\sqrt{mT}\,\tilde q$. The occupation depends on $cq/T=\sqrt\eta\,\tilde q$, and energy conservation becomes $\tilde k'^2=\tilde k^2\pm2\sqrt\eta\,\tilde q$. No other parameter enters except through an overall factor of the rate, so the ratio of the full mobility to \eqref{eq:mu} is a function of $\eta$ alone.

The numerical solution of \eqref{eq:full} gives the ratio $1.0025$ for the example at 300~K: the formula is low by about 0.25\% relative to the inelastic result. Raising the sound speed at fixed $C_l$ by factors of 2 and 4 gives $1.010$ and $1.042$. The deviation grows about fourfold at each doubling of $c$, as $c^2$ does, so in this range
\begin{equation}
\frac{\mu_{\rm full}}{\mu}\approx1+1.3\,\eta ,
\end{equation}
with a coefficient read off from the numbers. Although the phonon energy relative to $T$ is of order $\sqrt\eta$, no error of that order is seen.

This correction accounts for the small offsets in the powers obtained from the full solution by doubling one parameter: $-1.502$ for $T$, $-2.496$ for $m$, and $1.004$ for $C_l$ at fixed density. Doubling $m$ or $C_l$ doubles $\eta$ and adds $1.3(0.00197)/\ln2\approx0.004$ to the power. Doubling $T$ halves $\eta$ and subtracts half as much.

On cooling, $\eta$ grows as $1/T$. With acoustic scattering alone, the ratio is $1.04$ at 20~K and $1.17$ at 5~K, where $\eta=0.12$. The $T^{-3/2}$ law thus fails gradually at the cold end, and there the full mobility rises faster than the law predicts.

\section*{Computed values}
\begin{verbatim}
INPUTS (model parameters)
effective mass m = 0.300 electron masses
deformation potential Xi = 0.300 hartree
elastic constant C_l = 0.0050 hartree/bohr^3
density = 800.0 electron masses/bohr^3
temperature = 300 K
RESULTS OF THE FORMULAS
thermal energy kT = 9.5004e-04 hartree
sound speed = 0.00250 a.u.
wave number at E=kT = 0.02388 1/bohr
scattering rate at E=kT = 3.8988e-05 a.u.
relaxation time at E=kT = 2.5649e+04 a.u.
mean relaxation time mu*m = 1.9294e+04 a.u.
mean relaxation time = 0.4667 ps
mean free path = 2041.2 bohr
mean free path = 108.02 nm
mobility = 6.4314e+04 a.u.
mobility = 2736.2 cm^2/(V s)
MEASURES OF VALIDITY (dimensionless)
m c^2/kT = 0.00197
largest phonon energy 2kc/kT at E=kT = 0.1257
k times mean free path at E=kT = 48.73
TESTS (computed / formula, dimensionless)
strained-chain matrix element = 0.99849
thermal strain variance of chain = 1.00111
elastic rate from counted states = 0.99949
inelastic total rate at E=kT = 0.99770
inelastic momentum-loss rate at E=kT = 0.99693
inelastic Boltzmann mobility = 1.00253
POWERS FROM THE INELASTIC SOLUTION (one parameter doubled)
power of T = -1.5018
power of m = -2.4963
power of C_l at fixed density = 1.0037
SOUND SPEED SCALED AT FIXED C_l, 300 K
speed x 4: m c^2/kT = 0.03158, mobility/formula = 1.04192
speed x 2: m c^2/kT = 0.00789, mobility/formula = 1.01020
speed x 1: m c^2/kT = 0.00197, mobility/formula = 1.00253
TEMPERATURE SCAN, acoustic scattering only
T = 300 K: m c^2/kT = 0.00197, mobility/formula = 1.00253
T = 77 K: m c^2/kT = 0.00769, mobility/formula = 1.00993
T = 20 K: m c^2/kT = 0.02960, mobility/formula = 1.03921
T = 5 K: m c^2/kT = 0.11842, mobility/formula = 1.17178
\end{verbatim}
